# The Inverse One-Sixth Oxygen-Pressure Law for Electrons in Reduced Oxides

## The situation

An oxide film may be heated in a gas that contains little oxygen. Some oxygen then leaves the crystal. Each missing atom is a vacancy, and the two electrons that the oxygen ion had held stay behind. If they escape from the vacancy into the conduction band, the vacancy has charge $+2$ relative to the perfect crystal and the film has gained two mobile electrons. How strongly does their density depend on the oxygen pressure?

The answer derived here is a weak power law. Let $n$ be the number of free electrons per volume, $v$ the number of doubly charged vacancies per volume, and $p$ the pressure of O$_2$. If these two species alone carry the charge balance, then at fixed temperature

$$
n=(2K)^{1/3}\left(\frac{p}{p_0}\right)^{-1/6},
$$

where $p_0$ is a reference pressure and $K$ depends on temperature but not on pressure. The law describes a uniform oxide in full equilibrium with the gas. A film whose vacancies were frozen in during cooling has no reason to follow it when the pressure is changed later.

Atomic units are used in the algebra, and $kT$ is treated as an energy. Electron energies are measured from the conduction-band edge.

## First derivation: chemical potentials and mass action

The reaction is

$$
\text{lattice oxygen}\;\rightleftharpoons\;\tfrac12\,\mathrm{O_2}+\text{vacancy}^{2+}+2\,\text{electrons}.
$$

**The gas.** Let $N$ molecules occupy a volume $V_g$. For an ideal gas the partition function is $Z=(\zeta V_g)^N/N!$, where $\zeta$ contains the translational and internal states of one molecule and depends on temperature alone. With $\ln N!\approx N\ln N-N$, the free energy is

$$
F=-kT\left[N\ln(\zeta V_g)-N\ln N+N\right].
$$

Its derivatives give the pressure and the chemical potential:

$$
p=-\frac{\partial F}{\partial V_g}=\frac{NkT}{V_g},\qquad
\mu_{\mathrm{O_2}}=\frac{\partial F}{\partial N}=kT\ln\frac{N}{\zeta V_g}=kT\ln\frac{p}{\zeta kT}.
$$

A molecule supplies two atoms, so $\mu_{\mathrm O}=\tfrac12\mu_{\mathrm{O_2}}$. Subtracting the value at $p_0$ removes $\zeta$:

$$
\mu_{\mathrm O}(p)=\mu_{\mathrm O}(p_0)+\tfrac12kT\ln\frac{p}{p_0}.
$$

**The cost of a vacancy.** Let $g$ be the free energy needed to move one lattice oxygen into the gas, leaving its two electrons at the band edge. It includes the vibrational change of the crystal, but not the entropy of choosing which site is empty. The released atom enters the gas with free energy $\mu_{\mathrm O}$, so

$$
g(p)=g_0+\tfrac12kT\ln\frac{p}{p_0},\qquad g_0=g(p_0).
$$

Lower pressure makes removal cheaper.

**The number of vacancies.** Let the electrons have chemical potential $\mu$. Moving two electrons from the band edge, at energy zero, into a reservoir at $\mu$ adds $2\mu$ to the cost. If $j$ of $M$ equivalent oxygen sites are empty and the vacancies do not interact, the free energy to be minimised is

$$
G(j)=j(g+2\mu)-kT\ln\frac{M!}{j!\,(M-j)!}.
$$

For large numbers, $d\ln j!/dj\approx\ln j$. The logarithm of the number of arrangements therefore has derivative $\ln[(M-j)/j]$, and $dG/dj=0$ gives

$$
\frac{j}{M-j}=e^{-(g+2\mu)/kT}.
$$

When vacancies are dilute, $M-j\approx M$. With $N_s$ oxygen sites per volume,

$$
v=N_s\,e^{-(g+2\mu)/kT}.
$$

**The number of electrons.** Take a parabolic band of mass $m$. If the electrons are dilute enough for Boltzmann statistics, summing over plane waves and two spins gives

$$
n=2e^{\mu/kT}\left[\int_{-\infty}^{\infty}\frac{dq}{2\pi}\,e^{-q^2/(2mkT)}\right]^3 .
$$

The Gaussian integral is $\sqrt{2\pi mkT}$. Divided by $2\pi$ it becomes $\sqrt{mkT/2\pi}$, so

$$
n=N_c\,e^{\mu/kT},\qquad N_c=2\left(\frac{mkT}{2\pi}\right)^{3/2}.
$$

**Elimination of $\mu$.** The product $n^2v$ contains $e^{2\mu/kT}e^{-2\mu/kT}=1$. Hence

$$
n^2v=N_sN_c^2e^{-g/kT}.
$$

The pressure term in $g$ contributes $e^{-\frac12\ln(p/p_0)}=(p/p_0)^{-1/2}$, which gives the law of mass action:

$$
n^2v=K\left(\frac{p}{p_0}\right)^{-1/2},\qquad K=N_sN_c^2e^{-g_0/kT}.
$$

**Charge balance.** Each vacancy carries two positive charges, so neutrality requires $n=2v$, or $v=n/2$. Substitution gives

$$
\frac{n^3}{2}=K\left(\frac{p}{p_0}\right)^{-1/2}
\quad\Longrightarrow\quad
n=(2K)^{1/3}\left(\frac{p}{p_0}\right)^{-1/6}.
$$

The half comes from the two atoms in O$_2$. The division by three comes from the two powers of $n$ in mass action and the one power of $v$, which neutrality ties to $n$. Physically, the electrons released by reduction raise $\mu$ and so make the next vacancy more costly. If $n$ were held fixed by something else, $v$ would vary as $p^{-1/2}$. The feedback weakens this to $p^{-1/6}$, and a tenfold rise in $n$ needs a pressure lower by a factor $10^6$.

## Second derivation: counting states of a neutral crystal

The same law follows without an electron chemical potential. Consider a crystal of volume $V$ that exchanges oxygen with the gas but no electrons with anything. It has $M=N_sV$ oxygen sites. If $j$ atoms have left, it contains exactly $2j$ free electrons, so every state counted is neutral.

The statistical weight of having $j$ vacancies has three factors. The vacancies can be arranged in $M!/[j!(M-j)!]$ ways. Their removal cost contributes $e^{-jg/kT}$. One electron in the band has partition function $N_cV$, which is the plane-wave sum above with $\mu=0$, multiplied by the volume. For $2j$ dilute, indistinguishable electrons this becomes $(N_cV)^{2j}/(2j)!$. Thus

$$
W_j=\frac{M!}{j!\,(M-j)!}\;e^{-jg/kT}\;\frac{(N_cV)^{2j}}{(2j)!}.
$$

Adding one vacancy changes the weight by the factor

$$
\frac{W_{j+1}}{W_j}=\frac{M-j}{j+1}\;e^{-g/kT}\;\frac{(N_cV)^2}{(2j+2)(2j+1)}.
$$

The most probable $j$ lies where this ratio passes through one. For $1\ll j\ll M$ the denominators combine to $j\cdot 2j\cdot 2j=4j^3$, and

$$
4j^3=M(N_cV)^2e^{-g/kT}=V^3N_sN_c^2e^{-g/kT}.
$$

Since $n=2j/V$, we have $4j^3=n^3V^3/2$. The volume cancels:

$$
n^3=2N_sN_c^2e^{-g/kT}.
$$

The most probable value also represents the average in a large crystal. Near the maximum $\ln(W_{j+1}/W_j)$ is a constant minus $3\ln j$, with slope $-3/j$. The distribution is therefore nearly Gaussian with variance $j/3$, and its relative width $1/\sqrt{3j}$ vanishes as the crystal grows.

The pressure dependence of $g$ can now be found from thermodynamics instead of a partition function. At fixed temperature, $d\mu_{\mathrm{O_2}}$ equals the volume per molecule times $dp$. For an ideal gas that volume is $kT/p$, so

$$
d\mu_{\mathrm O}=\tfrac12\,d\mu_{\mathrm{O_2}}=\tfrac12kT\,\frac{dp}{p},
\qquad
\frac{dg}{d\ln p}=\tfrac12kT .
$$

Taking the logarithm of the cubic law and differentiating gives

$$
3\,\frac{d\ln n}{d\ln p}=-\frac{1}{kT}\frac{dg}{d\ln p}=-\frac12,
\qquad
\frac{d\ln n}{d\ln p}=-\frac16 .
$$

**Localised electrons.** An electron in an oxide may be trapped by the distortion it makes around itself, forming a small polaron. Suppose there are $P=N_pV$ places, each able to hold one such electron with either spin. The electron factor in $W_j$ becomes

$$
\frac{P!}{(2j)!\,(P-2j)!}\,2^{2j}.
$$

When $j$ rises by one, this factor is multiplied by approximately $(2P)^2/(2j)^2$, provided $2j\ll P$. The band result was $(N_cV)^2/(2j)^2$. The two agree if $N_c$ is replaced by $2N_p$, with $g$ now measured for electrons in the polaron level. The prefactor changes and the exponent does not. An explicit sum over $j$ for such a case gives $-0.1666$.

## A numerical case

Take a model oxide with $kT=0.12$ eV (1393 K), $g_0=3$ eV, $m=1$ electron mass and $N_s=0.05$ Å$^{-3}$. These are round parameters and do not describe a particular material. For numbers in eV and Å, $mkT$ is divided by $\hbar^2$, with $\hbar^2/m_e=7.62$ eV Å$^2$:

$$
N_c=2\left(\frac{0.12}{2\pi\times7.62}\right)^{3/2}\text{Å}^{-3}=2.51\times10^{-4}\ \text{Å}^{-3}.
$$

The Boltzmann factor is $e^{-3/0.12}=e^{-25}=1.389\times10^{-11}$, so

$$
K=0.05\times(2.51\times10^{-4})^2\times1.389\times10^{-11}\ \text{Å}^{-9}
=4.37\times10^{-20}\ \text{Å}^{-9}.
$$

At $p=p_0$,

$$
n=(8.75\times10^{-20})^{1/3}\ \text{Å}^{-3}=4.44\times10^{-7}\ \text{Å}^{-3},
$$

which is $4.44\times10^{17}$ cm$^{-3}$. The vacancy density is half of this. At $p=10^{-6}p_0$ the electron density is $4.44\times10^{-6}$ Å$^{-3}$, ten times larger.

Summing the weights $W_j$ explicitly, without locating their maximum, gives $4.43892\times10^{-7}$ Å$^{-3}$ at $p_0$, against $4.43896\times10^{-7}$ Å$^{-3}$ from the formula. The exponent between the two pressures is $-0.16667$. This agreement tests the algebra within the shared assumptions; it does not test the assumptions themselves.

## When other charges matter

A real oxide may also contain singly charged vacancies of density $v_1$, holes of density $h$, and fixed dopants. Let $A$ be the net density of negatively charged acceptors, so that a negative $A$ means donors. Neutrality becomes

$$
2v+v_1+h=n+A.
$$

A singly charged vacancy holds one electron with binding energy $b$. Only one electron goes to the reservoir, and the bound one has two spin states, so

$$
v_1=2N_s\,e^{-(g+\mu-b)/kT},\qquad
\frac{v_1}{v}=2e^{(\mu+b)/kT}=\frac{2n}{N_c}e^{b/kT}.
$$

The second relation shows that stronger reduction favours singly charged vacancies, because it raises $n$.

Let $x=\mu/kT$, and let a prime denote the derivative with respect to $\ln p$ at fixed temperature. Since $(g/kT)'=\tfrac12$, while $h$ varies as $e^{-x}$,

$$
v'=-v\left(\tfrac12+2x'\right),\quad
v_1'=-v_1\left(\tfrac12+x'\right),\quad
h'=-hx',\quad n'=nx'.
$$

The dopant density is fixed, so $A'=0$. Differentiating neutrality gives

$$
-v-4vx'-\tfrac12v_1-v_1x'-hx'=nx'.
$$

Collecting the terms in $x'$, and using $(\ln n)'=x'$ for Boltzmann electrons,

$$
\frac{d\ln n}{d\ln p}=-\frac{v+\tfrac12v_1}{4v+v_1+h+n}.
$$

With $v_1=h=0$ and $n=2v$ this is $-v/6v=-1/6$. Three other limits follow.

- **Acceptors dominate, and doubly charged vacancies rather than holes balance them.** Then $2v\approx A\gg n$, so the vacancy density is pinned and the exponent tends to $-v/4v=-1/4$.
- **Singly charged vacancies dominate.** Then $v_1\approx n$, and the exponent is $-\tfrac12v_1/2v_1=-1/4$.
- **Donors dominate.** Then $n$ is pinned, vacancies are few beside electrons, and the exponent tends to zero.

Numerical solutions in these regimes give $-0.249$, $-0.250$ (with Boltzmann electrons) and $-0.00005$. The first two share an exponent for different reasons, so a measured slope of $-1/4$ does not by itself identify the cause.

Neutral vacancies do not enter the charge balance. They matter here only by occupying sites. In a case with 53.5 neutral vacancies for each doubly charged one (a pair of electrons bound by 2.0 eV but a single electron by only 0.10 eV, so that singly charged vacancies stay rare), $n$ changes by a fraction $-8\times10^{-5}$. This size is expected: they fill about $2.4\times10^{-4}$ of the sites, and $n^3$ is proportional to the number of sites left.

## Reading the fuller model

The numerical output includes a table for the same oxide with Fermi–Dirac electrons, limited vacancy sites, all three vacancy charges, holes, and $A=10^{-8}$ Å$^{-3}$. One electron is bound to a vacancy by $b=0.10$ eV, a pair by 0.15 eV in total, and the gap is 5 eV. Like the simple law, this model leaves out the Coulomb interaction between the charges, so the small deviations discussed here belong to non-interacting charges; the last section estimates what is omitted. From $p_0$ down to $10^{-6}p_0$, $n$ stays within 1% of the simple law and the exponent lies between $-0.1676$ and $-0.1683$. It is slightly steeper than $-1/6$ throughout the table: acceptors matter most at the high-pressure end, singly charged vacancies at the low-pressure end.

At $p=p_0$ the density is 0.65% below the law. Acceptors alone would lower it slightly more. With $v=(n+A)/2$, mass action reads $n^2(n+A)=2K$, and for small $A$ the relative change of $n$ is $-A/3n=-0.75\%$. The few singly charged vacancies offset part of it.

At $p=10^{-12}p_0$ the density is 8.7% above the law. Two effects compete. Here $r=v_1/v=0.947$, so neutrality is nearly $n=(2+r)v$. At this value of $r$, the singly charged vacancies thus multiply $n$ by $(1+r/2)^{1/3}=1.138$.

The electrons are also no longer quite classical, since $y=n/N_c=0.192$. To see the effect, expand the Fermi function at energy $E$ to second order in $e^x$:

$$
\frac{1}{e^{E/kT-x}+1}\approx e^{x-E/kT}-e^{2x-2E/kT}.
$$

The density of states is proportional to $\sqrt E$. Doubling the exponent reduces the integral over energy by $2^{3/2}=\sqrt8$, so $y\approx e^x-e^{2x}/\sqrt8$. Taking the logarithm to leading order gives

$$
x\approx\ln y+\frac{y}{\sqrt8}.
$$

For a given density, $\mu$ is higher than Boltzmann statistics says, and vacancies are more costly. Since $v\propto e^{-2x}$, mass action acquires a factor $e^{-2y/\sqrt8}$ on its right-hand side, and its cube root multiplies $n$ by $e^{-2y/(3\sqrt8)}=0.956$. The product $1.138\times0.956=1.088$ accounts for the excess.

The exponent there is $-0.179$. The drift away from $-1/6$ is gradual: between neighbouring rows of the table, which are a factor of 100 apart in pressure, the exponent changes by at most 0.006. Data over a short pressure range would therefore look like a single power law, even where its exponent is no longer $-1/6$.

## What each derivation assumes

Both derivations assume an ideal gas, complete oxygen exchange, equivalent oxygen sites, dilute non-interacting vacancies, and dilute electrons. Both leave out vacancy clusters and any change of $g_0$ with composition. Both also leave out the Coulomb interaction among vacancies and electrons, which is long-ranged and need not be small at these densities. In the Debye–Hückel limit a charge $z$ has its chemical potential lowered by $\tfrac12z^2\ell\kappa\,kT$, where $\ell=1/(\epsilon kT)$ for dielectric constant $\epsilon$ and $\kappa^2=4\pi\ell(n+4v)=12\pi\ell n$. One vacancy and two electrons have $\sum z^2=6$, so mass action gains a factor $e^{3\ell\kappa}$ and $n$ a factor $e^{\ell\kappa}$. For the numerical case at $p_0$ with $\epsilon=20$, $\ell=6.0$ Å and $\kappa=0.010$ Å$^{-1}$, which raises $n$ by about 6%; with $\epsilon=100$ the rise is about 0.5%. The effect grows as $\sqrt n$ and steepens the exponent, so unless $\epsilon$ is large it exceeds the corrections in the upper rows of the table. Neither applies as written near an electrode, where the oxide may hold a net space charge and $n=2v$ fails locally.

They differ in how they treat the electrons. The first assumes that the electrons have a well-defined chemical potential shared with the vacancies, and it imposes neutrality on average densities. Each species then has its own formula, so new charges or Fermi–Dirac statistics can be added term by term. That is how the general exponent was obtained.

The second needs no electron reservoir and imposes neutrality on every state. It requires a crystal large enough for the distribution of $j$ to be narrow, and it shows how narrow that is. Its electron factor must be counted afresh for each kind of electron, as the polaron case illustrates. What it makes plain is the origin of the cube: one more vacancy must find one more site and place two more electrons, and each of these three steps brings a factor proportional to $1/j$.

## Computed results

```
thermal energy kT = 0.12 eV
same as temperature = 1393 K
removal free energy g0 = 3.00 eV
band mass = 1.0 electron masses
oxygen-site density N_s = 0.050 A^-3
band gap = 5.0 eV
binding of one electron = 0.10 eV
total binding of two electrons = 0.15 eV
acceptor density in table = 1.0e-08 A^-3
hbar^2/m_e = 7.6200 eV A^2
N_c from formula = 2.50959e-04 A^-3
N_c from plane-wave sum = 2.50959e-04 A^-3
exp(-g0/kT) = 1.3888e-11 (no unit)
K = 4.3733e-20 A^-9
law: n at p/p0=1 = 4.43896e-07 A^-3
same in cm^-3 = 4.439e+17 cm^-3
law: vacancies at p/p0=1 = 2.2195e-07 A^-3
explicit sum: n at p/p0=1 = 4.43892e-07 A^-3
law: n at p/p0=1e-6 = 4.43896e-06 A^-3
same in cm^-3 = 4.439e+18 cm^-3
explicit sum: n at p/p0=1e-6 = 4.43889e-06 A^-3
exponent from explicit sum = -0.16667 (no unit)
exponent, small polarons = -0.16656 (no unit)
fuller model; densities in A^-3, other columns without unit
p/p0   n_law      n_full     n_full/n_law  exponent  v1/v2   n/N_c
1e+00  4.439e-07  4.410e-07  0.9935        -0.1681   0.0081  0.0018
1e-02  9.563e-07  9.549e-07  0.9985        -0.1676   0.0175  0.0038
1e-04  2.060e-06  2.066e-06  1.0027        -0.1677   0.0380  0.0082
1e-06  4.439e-06  4.477e-06  1.0086        -0.1683   0.0826  0.0178
1e-08  9.563e-06  9.751e-06  1.0196        -0.1699   0.1813  0.0389
1e-10  2.060e-05  2.147e-05  1.0421        -0.1732   0.4058  0.0856
1e-12  4.439e-05  4.827e-05  1.0873        -0.1790   0.9472  0.1923
mixed case exponent, numerical = -0.18475 (no unit)
mixed case exponent, formula = -0.18475 (no unit)
exponent, acceptors 1e-5 A^-3 = -0.2489 (no unit)
exponent, singly charged only = -0.2501 (no unit)
exponent, donors 1e-5 A^-3 = -0.00005 (no unit)
neutral/doubly charged vacancies, binding 2.0 eV = 53.5 (no unit)
relative change of n caused by them = -8.1e-05 (no unit)
```
